**Photon recycling in a GaAs film: effective radiative coefficient and lifetime**

The program examines $B_{\rm eff}=(1-P_r)B$ and $\tau_{\rm eff}=\tau_{\rm rad}/(1-P_r)$, where $B$ is the microscopic radiative coefficient, $P_r$ the probability that an emitted photon makes a new pair in the film, and $\tau_{\rm rad}=1/(BN_A)$ the lifetime without recycling at hole density $N_A$. It asserts that the detailed-balance emission rate agrees with a golden-rule sum over ideal bands. It also asserts that the formula for $P_r$ agrees with random photon tracing for three surroundings, and the escape probability with the absorptance seen from outside. Carriers followed through repeated emissions must reproduce the mean lifetime and the surviving fraction $1/e$ after $\tau_{\rm eff}$. The complete carrier–photon equations must reproduce the low-injection decay rate, the high-injection carrier decay and the emitted light. For a 2 µm film in air the output shows $P_r=0.981$ and a radiative lifetime of 634 ns, against 11.9 ns without recycling. On an index-matched absorbing substrate the radiative lifetime is 59.6 ns with the same $B$. Further lines give the influence of thickness and parasitic absorption and the sizes of the neglected effects.

## Program and output

```python
"""
Photon recycling in a semiconductor film.
Result under test: B_eff = (1 - P_r) B, hence tau_eff = tau_rad / (1 - P_r).
B    : microscopic radiative coefficient (cm^3/s), emission rate B n p
P_r  : probability that an emitted photon is absorbed across the gap in the film
tau_rad = 1/(B N_A) in p-type material at low injection, N_A the hole density
Lengths are in cm, energies in eV, times in s unless a name or comment says otherwise.
Example: a GaAs film, all material parameters being rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_ivp, quad

h = sc.h / sc.e
c = sc.c * 100
temperature = 300.0
kT = sc.k * temperature / sc.e
gap, edge_alpha, tail_width, rise_width = 1.42, 8000.0, 0.007, 0.140
index, clad_index = 3.5, 3.3
mass_e, mass_h = 0.067, 0.5
thickness, parasitic = 2e-4, 5.0
doping, tau_nr = 1e17, 1e-6
mu_crit = np.sqrt(1 - 1 / index**2)
mu_clad = np.sqrt(1 - (clad_index / index)**2)
rng = np.random.default_rng(7)


def band_density(mass):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temperature / sc.h**2)**1.5 / 1e6


N_c, N_v = band_density(mass_e), band_density(mass_h)
n_i = np.sqrt(N_c * N_v) * np.exp(-gap / (2 * kT))


def absorption(E):
    """Interband absorption: exponential tail below the gap, linear rise above."""
    return edge_alpha * np.where(E < gap, np.exp(np.minimum(E - gap, 0) / tail_width),
                                 1 + (E - gap) / rise_width)


def emission(E):
    """Equilibrium internal emission per volume, time and energy."""
    return 8 * np.pi * index**2 * E**2 * absorption(E) * np.exp(-E / kT) / (h**3 * c**2)


def energy_nodes(order):
    t, w = np.polynomial.legendre.leggauss(order)
    t, w = (t + 1) / 2, w / 2
    return (np.concatenate([gap - 0.25 + 0.25 * t, gap + 0.5 * t]),
            np.concatenate([0.25 * w, 0.5 * w]))


def angle_nodes(order):
    """Inner cosines from 0 to 1, split where total reflection starts."""
    t, w = np.polynomial.legendre.leggauss(order)
    t, w = (t + 1) / 2, w / 2
    edges = [0, mu_clad, mu_crit, 1]
    mu = [a + (b - a) * t**2 for a, b in zip(edges[:-1], edges[1:])]
    weight = [(b - a) * 2 * t * w for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate(mu), np.concatenate(weight)


def reflectances(mu, surroundings):
    """Array [face, polarization, ray] for light hitting the faces from inside."""
    mu_out = np.sqrt(1 - index**2 * (1 - mu**2) + 0j)
    r_s = (index * mu - mu_out) / (index * mu + mu_out)
    r_p = (mu - index * mu_out) / (mu + index * mu_out)
    air = np.array([abs(r_s)**2, abs(r_p)**2])
    none = np.zeros_like(air)
    clad = none + np.where(mu < mu_clad, 1.0, 0.0)
    return np.array({"air": [air, air], "substrate": [air, none],
                     "clad substrate": [air, clad], "matched": [none, none]}[surroundings])


def film(d=thickness, surroundings="air", par=parasitic, order=80):
    """Photon fates by the closed sum over reflections, averaged by quadrature."""
    E, wE = energy_nodes(order)
    mu, wmu = angle_nodes(order)
    share = emission(E) * wE
    share = share / share.sum()
    alpha = absorption(E)
    total = alpha + par
    x = total[:, None] * d / mu
    T, reach = np.exp(-x), -np.expm1(-x) / x
    refl = reflectances(mu, surroundings)
    leave = 0
    for pol in (0, 1):
        R1, R2 = refl[0, pol], refl[1, pol]
        leave = leave + 0.25 * reach * ((1 - R1) * (1 + R2 * T) + (1 - R2) * (1 + R1 * T)) \
            / (1 - R1 * R2 * T**2)
    out = leave @ wmu
    return {"P_r": np.sum(share * alpha / total * (1 - out)),
            "P_out": np.sum(share * out),
            "P_par": np.sum(share * par / total * (1 - out)),
            "share": share, "out": out, "alpha": alpha, "total": total}


E_nodes, E_weights = energy_nodes(80)
B = np.sum(emission(E_nodes) * E_weights) / n_i**2
tau_rad = 1 / (B * doping)

# --- Test: detailed-balance emission against a golden-rule sum over k (SI units)
kT_J, gap_J = kT * sc.e, gap * sc.e
m_red = sc.m_e * mass_e * mass_h / (mass_e + mass_h)
p_squared = sc.m_e * 25 * sc.e / 2
k_grid = np.linspace(0, np.sqrt(2 * m_red * 40 * kT_J) / sc.hbar, 4001)
pair_energy = gap_J + (sc.hbar * k_grid)**2 / (2 * m_red)
spontaneous = index * pair_energy * sc.e**2 * p_squared / (
    3 * np.pi * sc.epsilon_0 * sc.m_e**2 * sc.hbar**2 * sc.c**3)
rate_k = simpson(k_grid**2 / np.pi**2 * spontaneous
                 * np.exp(-(pair_energy - gap_J) / kT_J), x=k_grid)


def balance_integrand(u):
    E = gap_J + kT_J * u
    joint = (2 * m_red / sc.hbar**2)**1.5 * np.sqrt(kT_J * u) / (2 * np.pi**2)
    alpha = np.pi * sc.e**2 * sc.hbar * p_squared / 3 * joint / (
        sc.epsilon_0 * index * sc.c * sc.m_e**2 * E)
    return 8 * np.pi * index**2 * E**2 * alpha * np.exp(-u) * kT_J / (sc.h**3 * sc.c**2)


rate_balance = quad(balance_integrand, 0, 40)[0]
balance_ratio = rate_balance / rate_k
assert abs(balance_ratio - 1) < 1e-5

# --- Test: photon fates against random tracing of single photons
fine_E = np.linspace(gap - 0.25, gap + 0.5, 30001)
fine_s = emission(fine_E)
cdf = np.concatenate([[0], np.cumsum((fine_s[1:] + fine_s[:-1]) / 2)])
cdf /= cdf[-1]


def trace(surroundings, count):
    """Follow photons from birth; return True where a new pair is made."""
    alpha = absorption(np.interp(rng.random(count), cdf, fine_E))
    total = alpha + parasitic
    free_path = rng.exponential(size=count) / total
    mu = 1 - rng.random(count)
    pol = rng.integers(0, 2, count)
    refl = reflectances(mu, surroundings)[:, pol, np.arange(count)]
    face = rng.integers(0, 2, count)
    path = rng.random(count) * thickness / mu
    escaped = np.zeros(count, bool)
    flying = np.flatnonzero((refl.min(axis=0) < 1 - 1e-9) & (path < free_path))
    while flying.size:
        out = rng.random(flying.size) > refl[face[flying], flying]
        escaped[flying[out]] = True
        flying = flying[~out]
        face[flying] = 1 - face[flying]
        path[flying] += thickness / mu[flying]
        flying = flying[path[flying] < free_path[flying]]
    return ~escaped & (rng.random(count) * total < alpha)


cases = {name: film(surroundings=name) for name in ("air", "substrate", "clad substrate")}
traced = {}
for name, case in cases.items():
    count = 300000
    traced[name] = trace(name, count).mean()
    sigma = np.sqrt(case["P_r"] * (1 - case["P_r"]) / count)
    assert abs(traced[name] - case["P_r"]) < 5 * sigma

air, sub, clad = cases.values()
lost = 1 - air["P_r"]
B_eff = lost * B
tau_eff = tau_rad / lost
tau_sub = tau_rad / (1 - sub["P_r"])


def with_nr(tau):
    return 1 / (1 / tau + 1 / tau_nr)


# --- Test: carriers followed one by one through all their emissions
carriers = 30000
life = np.zeros(carriers)
emissions = np.zeros(carriers)
active = np.arange(carriers)
while active.size:
    life[active] += rng.exponential(tau_rad, active.size)
    emissions[active] += 1
    active = active[trace("air", active.size)]
alive_fraction = np.mean(life > tau_eff)
assert abs(life.mean() / tau_eff - 1) < 0.03
assert abs(emissions.mean() * lost - 1) < 0.03
assert abs(alive_fraction - np.exp(-1)) < 0.015


# --- Test: escape against absorptance seen from outside; also wave optics
def escape_from_outside(d, coherent):
    E, wE = energy_nodes(80)
    t, w = np.polynomial.legendre.leggauss(80)
    mu_o, w = (t + 1) / 2, w / 2
    alpha = absorption(E)
    total = alpha + parasitic
    N = (index + 1j * coherent * total * h * c / (4 * np.pi * E))[:, None]
    q = np.sqrt(N**2 - (1 - mu_o**2))
    absorbed = 0
    for r12 in ((mu_o - q) / (mu_o + q), (N**2 * mu_o - q) / (N**2 * mu_o + q)):
        if coherent:
            phase = np.exp(2j * np.pi * E[:, None] / (h * c) * q * d)
            denom = 1 - r12**2 * phase**2
            r, t_amp = r12 * (1 - phase**2) / denom, (1 - r12**2) * phase / denom
            absorbed = absorbed + 0.5 * (1 - abs(r)**2 - abs(t_amp)**2)
        else:
            R, T = abs(r12)**2, np.exp(-total[:, None] * d * index / q.real)
            absorbed = absorbed + 0.5 * (1 - R) * (1 - T) / (1 - R * T)
    flux = 8 * np.pi * E**2 / (h**3 * c**2) * np.exp(-E / kT) * alpha / total \
        * ((absorbed * mu_o) @ w)
    return np.sum(flux * wE) / (np.sum(emission(E) * wE) * d)


outside_ray = escape_from_outside(thickness, False)
assert abs(outside_ray / air["P_out"] - 1) < 1e-4
fringe = h * c / (gap + 0.01) / (2 * index)
fringe_films = thickness + fringe * np.arange(8) / 8
wave_values = np.array([escape_from_outside(d, True) for d in fringe_films])
ray_values = np.array([escape_from_outside(d, False) for d in fringe_films])
wave_over_ray = wave_values / ray_values
assert abs(wave_over_ray.mean() - 1) < 0.03

# --- Test: complete linear carrier-photon system, slowest decay rate (per ns)
speed = c / index * 1e-9
photon_rate = speed * air["total"] / (1 - air["out"])
size = photon_rate.size + 1
system = np.zeros((size, size))
system[0, 0] = -(1e-9 / tau_rad + 1e-9 / tau_nr)
system[0, 1:] = speed * air["alpha"]
system[1:, 0] = air["share"] * 1e-9 / tau_rad
system[np.arange(1, size), np.arange(1, size)] = -photon_rate
slowest = -np.max(np.linalg.eigvals(system).real)
tau_system = 1e-9 / slowest
assert abs(tau_system / with_nr(tau_eff) - 1) < 1e-3
photon_life = np.sum(air["share"] / photon_rate) * 1e-9

# --- Test: complete nonlinear equations at high injection, n = p, no doping (times in ns)
small = film(order=24)
n0 = 1e16
birth = B * n0 * 1e-9
small_rate = speed * small["total"] / (1 - small["out"])


def balances(t, y):
    made = birth * y[0]**2
    return np.concatenate([[-made + speed * small["alpha"] @ y[1:]],
                           small["share"] * made - small_rate * y[1:]])


t_end = 3 / (birth * (1 - small["P_r"]))
times = np.linspace(0.1, 1, 10) * t_end
run = solve_ivp(balances, (0, t_end), np.r_[1.0, np.zeros(small_rate.size)],
                method="BDF", t_eval=times, rtol=1e-7, atol=1e-15)
assert run.success
hyperbola = 1 / (1 + (1 - small["P_r"]) * birth * times)
high_error = np.max(abs(run.y[0] / hyperbola - 1))
light = (small_rate * small["out"]) @ run.y[1:]
light_error = np.max(abs(light / (small["P_out"] * birth * run.y[0]**2) - 1))
assert high_error < 1e-3 and light_error < 1e-3

# --- Test: recycling vanishes in a very thin film with matched surroundings
thin = film(d=1e-7, surroundings="matched")
assert thin["P_r"] < 0.01
assert tau_rad < tau_sub < tau_eff
quadrature_shift = abs(film(order=40)["P_r"] - air["P_r"])
assert quadrature_shift < 1e-4 * lost

# --- Sizes of neglected effects
spot = 0.1
mu, wmu = angle_nodes(80)
trapped = mu < mu_crit
far = np.exp(-air["total"][:, None] * spot / np.sqrt(1 - mu[trapped]**2)) @ wmu[trapped]
far_share = np.sum(air["share"] * air["alpha"] / air["total"] * far)
mobility, auger, excess = 3000.0, 5e-30, 1e15
diffusivity = mobility * kT
cross_time = thickness**2 / (np.pi**2 * diffusivity)
side_length = np.sqrt(diffusivity * with_nr(tau_eff))
occupancy = excess * doping / n_i**2 * np.exp(-gap / kT)
wave_lost = wave_values[0] + air["P_par"]

print(f"Inputs: T {temperature:.0f} K, gap {gap} eV, index {index}, cladding index {clad_index}")
print(f"Absorption at gap {edge_alpha:.0f} /cm, tail {tail_width*1e3:.0f} meV, "
      f"rise {rise_width*1e3:.0f} meV")
print(f"Masses (electron masses): electron {mass_e}, hole {mass_h}")
print(f"Thickness {thickness*1e4:.1f} um, parasitic absorption {parasitic:.0f} /cm")
print(f"Hole density {doping:.1e} /cm3, nonradiative lifetime {tau_nr*1e9:.0f} ns")
print(f"kT {kT*1e3:.2f} meV, N_c {N_c:.3e} /cm3, N_v {N_v:.3e} /cm3, n_i {n_i:.3e} /cm3")
print(f"Microscopic B {B:.3e} cm3/s, tau_rad {tau_rad*1e9:.2f} ns")
print(f"Detailed balance / golden-rule emission rate {balance_ratio:.7f}")
print(f"Critical angle {np.degrees(np.arccos(mu_crit)):.2f} deg, "
      f"directions in both cones {1-mu_crit:.4f}")
print(f"Film in air: P_r {air['P_r']:.5f}, P_out {air['P_out']:.5f}, P_par {air['P_par']:.5f}")
print(f"Film in air: B_eff {B_eff:.3e} cm3/s, stretch 1/(1-P_r) {1/lost:.2f}")
print(f"Film in air: radiative lifetime {tau_eff*1e9:.1f} ns, "
      f"with nonradiative loss {with_nr(tau_eff)*1e9:.1f} ns")
print(f"On substrate: P_r {sub['P_r']:.4f}, B_eff {(1-sub['P_r'])*B:.3e} cm3/s")
print(f"On substrate: radiative lifetime {tau_sub*1e9:.2f} ns, "
      f"with nonradiative loss {with_nr(tau_sub)*1e9:.2f} ns")
for name in cases:
    print(f"Traced photons, {name}: P_r {traced[name]:.4f}")
print(f"Traced carriers: mean life {life.mean()*1e9:.1f} ns, "
      f"mean emissions {emissions.mean():.2f}")
print(f"Traced carriers alive after tau_eff: {alive_fraction:.4f} (1/e = {np.exp(-1):.4f})")
print(f"P_out from outside absorptance {outside_ray:.5f}")
print(f"Slowest decay of complete linear system {tau_system*1e9:.2f} ns")
print(f"High injection n0 {n0:.0e} /cm3: largest relative error of n(t) {high_error:.1e}, "
      f"of light {light_error:.1e}")
for d in (0.5e-4, 2e-4, 8e-4):
    f = film(d=d)
    print(f"In air, d {d*1e4:.1f} um: P_r {f['P_r']:.5f}, "
          f"radiative lifetime {tau_rad/(1-f['P_r'])*1e9:.1f} ns")
for par in (0.0, 20.0):
    f = film(par=par)
    print(f"In air, parasitic {par:.0f} /cm: P_r {f['P_r']:.5f}, "
          f"radiative lifetime {tau_rad/(1-f['P_r'])*1e9:.1f} ns")
print(f"Matched surroundings, d 1 nm: P_r {thin['P_r']:.5f}")
print(f"Quadrature order 40 to 80: shift of P_r {quadrature_shift:.1e}")
print(f"Neglected, interference: P_out wave/ray {wave_over_ray[0]:.3f} at 2 um, "
      f"lifetime {tau_rad/wave_lost*1e9:.1f} ns")
print(f"  at eight thicknesses over one fringe: wave/ray {wave_over_ray.min():.3f} to "
      f"{wave_over_ray.max():.3f}, mean {wave_over_ray.mean():.3f}")
print(f"Neglected, total reflection at cladding on substrate: P_r {clad['P_r']:.4f}, "
      f"lifetime {tau_rad/(1-clad['P_r'])*1e9:.2f} ns")
print(f"Neglected, single-flight reabsorption beyond {spot*10:.0f} mm: share {far_share:.5f}, "
      f"lifetime if lost {tau_rad/(lost+far_share)*1e9:.1f} ns")
print(f"Carrier diffusion alone (mobility {mobility:.0f} cm2/Vs): across film {cross_time*1e12:.1f} ps, "
      f"sideways {side_length*1e4:.1f} um")
print(f"Mean photon life in film {photon_life*1e12:.3f} ps")
print(f"Auger (coefficient {auger:.0e} cm6/s): rate / B_eff N_A "
      f"{auger*doping**2/(B_eff*doping):.4f}")
print(f"Degeneracy: hole density / N_v {doping/N_v:.4f}")
print(f"Stimulated emission: photon occupancy at gap {occupancy:.1e} "
      f"for excess density {excess:.0e} /cm3")
print("all good")
```

Running it gives:

```
Inputs: T 300 K, gap 1.42 eV, index 3.5, cladding index 3.3
Absorption at gap 8000 /cm, tail 7 meV, rise 140 meV
Masses (electron masses): electron 0.067, hole 0.5
Thickness 2.0 um, parasitic absorption 5 /cm
Hole density 1.0e+17 /cm3, nonradiative lifetime 1000 ns
kT 25.85 meV, N_c 4.352e+17 /cm3, N_v 8.872e+18 /cm3, n_i 2.322e+06 /cm3
Microscopic B 8.379e-10 cm3/s, tau_rad 11.94 ns
Detailed balance / golden-rule emission rate 1.0000000
Critical angle 16.60 deg, directions in both cones 0.0417
Film in air: P_r 0.98117, P_out 0.01583, P_par 0.00300
Film in air: B_eff 1.577e-11 cm3/s, stretch 1/(1-P_r) 53.12
Film in air: radiative lifetime 634.0 ns, with nonradiative loss 388.0 ns
On substrate: P_r 0.7998, B_eff 1.677e-10 cm3/s
On substrate: radiative lifetime 59.62 ns, with nonradiative loss 56.27 ns
Traced photons, air: P_r 0.9817
Traced photons, substrate: P_r 0.7991
Traced photons, clad substrate: P_r 0.8272
Traced carriers: mean life 630.1 ns, mean emissions 52.74
Traced carriers alive after tau_eff: 0.3639 (1/e = 0.3679)
P_out from outside absorptance 0.01583
Slowest decay of complete linear system 388.00 ns
High injection n0 1e+16 /cm3: largest relative error of n(t) 4.1e-07, of light 3.8e-08
In air, d 0.5 um: P_r 0.96809, radiative lifetime 374.0 ns
In air, d 2.0 um: P_r 0.98117, radiative lifetime 634.0 ns
In air, d 8.0 um: P_r 0.99092, radiative lifetime 1314.8 ns
In air, parasitic 0 /cm: P_r 0.98416, radiative lifetime 753.7 ns
In air, parasitic 20 /cm: P_r 0.97582, radiative lifetime 493.7 ns
Matched surroundings, d 1 nm: P_r 0.00329
Quadrature order 40 to 80: shift of P_r 2.9e-10
Neglected, interference: P_out wave/ray 0.965 at 2 um, lifetime 653.1 ns
  at eight thicknesses over one fringe: wave/ray 0.965 to 1.034, mean 1.002
Neglected, total reflection at cladding on substrate: P_r 0.8279, lifetime 69.36 ns
Neglected, single-flight reabsorption beyond 1 mm: share 0.00028, lifetime if lost 624.7 ns
Carrier diffusion alone (mobility 3000 cm2/Vs): across film 52.3 ps, sideways 54.9 um
Mean photon life in film 0.070 ps
Auger (coefficient 5e-30 cm6/s): rate / B_eff N_A 0.0317
Degeneracy: hole density / N_v 0.0113
Stimulated emission: photon occupancy at gap 2.6e-05 for excess density 1e+15 /cm3
all good
```
